# The Quadratic Threshold Law of Ballistic Electron Emission

## The quadratic threshold of ballistic emission

A Schottky barrier height is read from a ballistic emission spectrum by extrapolating the collector current to zero, and the answer depends on the power law assumed for the onset. Suppose the current really grows as $u^2$, where $u$ is the excess of the electron energy over the barrier. A straight line drawn through the points at $u=0.10$ and $0.20$ eV has slope $(0.04-0.01)/0.10=0.30$ eV and reaches zero at $u=0.10-0.01/0.30=0.067$ eV. The barrier would be placed 67 meV too high. The exponent must therefore be derived, together with the conditions under which it holds.

### Model and counting of states

A metal tip faces a thin metal base across a planar vacuum gap. The base lies on an n-type semiconductor. The tip is at voltage $-V$ relative to the base, with $V>0$, so its Fermi level lies $eV$ above that of the base; $e$ is the positive elementary charge. The semiconductor band edge at the interface lies $\Phi$ above the base Fermi level. Define

$$u=eV-\Phi,\qquad \mu=m^*/m, \tag{1}$$

where $m$ is the electron mass in tip and base and $m^*$ that in the semiconductor. All bands are parabolic, and the semiconductor minimum is at zero transverse wavevector. The temperature is zero.

In the tip, split the kinetic energy into a normal part $E_x=\hbar^2k_z^2/2m$ and a transverse part $E_t=\hbar^2k_t^2/2m$. The gap transmits an electron with probability $D$, which depends on $E_x$ alone. The particle flux per unit area, with a factor 2 for spin, is

$$j=2\int\frac{d^3k}{(2\pi)^3}\,v_z D .$$

Since $v_z=\hbar^{-1}dE_x/dk_z$, we have $v_z\,dk_z=dE_x/\hbar$. In the transverse plane $d^2k_t=2\pi k_t\,dk_t=(2\pi m/\hbar^2)\,dE_t$. The prefactor is $\frac{2}{8\pi^3}\cdot\frac{2\pi m}{\hbar^2}\cdot\frac1\hbar$, so

$$j=\frac{m}{2\pi^2\hbar^3}\iint D(E_x)\,dE_x\,dE_t . \tag{2}$$

Equal areas in the $(E_x,E_t)$ plane thus carry equal flux, apart from the weight $D$. What remains is to find the area that reaches the collector.

### The accepted region

Let $\varepsilon$ be the total energy of an electron above the semiconductor band edge. The tip Fermi level is at $\varepsilon=u$, so occupied states have $\varepsilon<u$. With $E_F$ the tip Fermi energy measured from its band bottom,

$$\varepsilon=E_x+E_t-E_F+u . \tag{3}$$

The transverse wavevector is conserved at both planar interfaces. In the semiconductor the transverse motion costs $\hbar^2k_t^2/2m^*=E_t/\mu$, and the energy left for normal motion is

$$n=\varepsilon-\frac{E_t}{\mu}. \tag{4}$$

A propagating state needs $n>0$. The accepted region is therefore

$$0<\varepsilon<u,\qquad 0<E_t<\mu\varepsilon . \tag{5}$$

It is empty for $u\le0$. For a light semiconductor mass it is narrow: even a small $k_t$ then costs as much energy as the electron has above the band edge.

The Bell-Kaiser limits are the same region in other variables. Put $n_x=\varepsilon-E_t$, the normal energy measured from the threshold. Then $E_t<\mu(n_x+E_t)$ gives, for $\mu<1$,

$$E_t<\frac{\mu}{1-\mu}\,n_x,\qquad E_t<u-n_x, \tag{6}$$

the second inequality being the Fermi limit. The two lines cross at $n_x=(1-\mu)u$, $E_t=\mu u$. They enclose a triangle of base $u$ and height $\mu u$.

At fixed $E_t$, (3) gives $dE_x=d\varepsilon$. The area is

$$\int_0^u d\varepsilon\int_0^{\mu\varepsilon}dE_t=\int_0^u\mu\varepsilon\,d\varepsilon=\frac{\mu u^2}{2}, \tag{7}$$

in agreement with the triangle. One power of $u$ comes from the width of the energy window. The other comes from the transverse acceptance, which opens linearly with energy. For complete transmission everywhere, (2) and (7) give the flux

$$j_0=\frac{m}{2\pi^2\hbar^3}\,\frac{m^*}{m}\,\frac{u^2}{2}=\frac{m^*u^2}{4\pi^2\hbar^3}. \tag{8}$$

The metal mass has cancelled: conservation of $k_t$ leaves the number of semiconductor channels as the limit.

### The gap transmission and the tunnel current

Now restore $D$. Measure the normal energy downward from the tip Fermi level, $w=E_F-E_x$. From (3),

$$w=u-\varepsilon+E_t . \tag{9}$$

Let $D_F$ be the transmission at $w=0$ and let $1/E_0=-d\ln D/dw$ there. For $u\ll E_0$ we may write $D\approx D_F(1-w/E_0)$. The first correction needs the integral of $w$ over (5):

$$\int_0^u d\varepsilon\int_0^{\mu\varepsilon}(u-\varepsilon+E_t)\,dE_t
=\int_0^u\!\left[\mu\varepsilon(u-\varepsilon)+\frac{\mu^2\varepsilon^2}{2}\right]d\varepsilon
=\frac{\mu(1+\mu)u^3}{6}.$$

Dividing by (7), the weighted area is

$$S=D_F\frac{\mu u^2}{2}\left[1-\frac{(1+\mu)u}{3E_0}+O(u^2)\right]. \tag{10}$$

A smooth, nonzero $D$ therefore leaves the leading power unchanged.

The tunnel current uses the same integral (2) over every electron that finds an empty base state. Its total energy must lie within $eV$ below the tip Fermi level. Since the total energy is $E_F-w+E_t$, this means $w-eV<E_t<w$, together with $E_t\ge0$. The allowed interval of $E_t$ has length $\min(w,eV)$. Relative to $D_F$, the tunnel integral is

$$J=\int_0^{E_F}\frac{D(w)}{D_F}\min(w,eV)\,dw . \tag{11}$$

For an estimate, take $D/D_F=e^{-w/E_0}$ and let the upper limit go to infinity. The parts below and above $w=eV$ are

$$E_0^2-(E_0^2+E_0eV)e^{-eV/E_0}\quad\text{and}\quad eVE_0\,e^{-eV/E_0},$$

and their sum is

$$J\approx E_0^2\left(1-e^{-eV/E_0}\right). \tag{12}$$

Let $R$ be the probability that an electron in the region (5) passes the base without scattering and crosses the interface. Assume for now that $R$ does not depend on energy. The contact area and the prefactor of (2) cancel in the ratio of the currents, $I_c/I_t=RS/(D_FJ)$. Hence

$$\boxed{\frac{I_c}{I_t}=\frac{R\mu\kappa}{2}(eV-\Phi)^2\,[1+O(u)],\qquad \kappa=\frac1J\bigg|_{eV=\Phi}} \tag{13}$$

for small $u>0$, and $I_c=0$ for $u\le0$. If feedback holds $I_t$ constant during the sweep, the gap width changes smoothly with $V$. So does $J$, and the change enters only the $O(u)$ term.

In a base containing magnetic layers, spin-dependent losses enter through $R$. Let it take the values $R_P$ and $R_{AP}$ for parallel and antiparallel magnetizations. If both are energy independent, (13) gives $(I_P-I_{AP})/I_{AP}=(R_P-R_{AP})/R_{AP}$ at equal tunnel current. In this model the relative change does not depend on bias, and both states have the same threshold.

### What conservation does, and what it does not prove

Suppose instead that every electron with $\varepsilon>0$ were accepted, whatever its transverse momentum. The argument that gave (11) applies with $eV$ replaced by $u$ in the window, and the exponential estimate gives the area

$$E_0^2\left(1-e^{-u/E_0}\right)\approx E_0u\qquad(u\ll E_0). \tag{14}$$

The onset is then linear. The restriction $E_t<\mu\varepsilon$ supplies the second power.

A quadratic onset is nevertheless no proof that $k_t$ was conserved throughout the base. Suppose elastic scattering makes the flux arriving at the interface isotropic, and $k_t$ is conserved at the interface only. An electron with kinetic energy $E_b$ in the base is accepted inside a cone of half-angle $\theta_c$ with $\sin^2\theta_c=\mu\varepsilon/E_b$. The accepted fraction of the flux is

$$\frac1\pi\int_0^{\theta_c}2\pi\cos\theta\sin\theta\,d\theta=\sin^2\theta_c=\frac{\mu\varepsilon}{E_b}.$$

By (14) the supply per unit energy is about $E_0$ near threshold, so the accepted area is

$$\int_0^uE_0\frac{\mu\varepsilon}{E_b}\,d\varepsilon=\frac{\mu u^2}{2}\,\frac{E_0}{E_b}. \tag{15}$$

The power is again two, with a coefficient smaller by $E_0/E_b$ for the same $R$.

### When the interface transmission depends on energy

Let the interface transmit with probability $P(n)$, where $n$ is the normal energy (4). At fixed $\varepsilon$, $E_t=\mu(\varepsilon-n)$, so an interval $dn$ corresponds to $\mu\,dn$ of transverse energy. Exchanging the order of integration,

$$\mu\int_0^u d\varepsilon\int_0^\varepsilon P(n)\,dn=\mu\int_0^u(u-n)P(n)\,dn . \tag{16}$$

Constant $P$ returns $P\mu u^2/2$. An abrupt potential step behaves differently. Matching the wave and its current at the step gives

$$P=\frac{4r}{(1+r)^2},\qquad r=\frac{v_s}{v_m}=\sqrt{\frac{n}{\mu E_m}}, \tag{17}$$

with $v_s$, $v_m$ the normal velocities in semiconductor and metal, and $E_m$ the normal kinetic energy in the base. As $n\to0$, $P\propto\sqrt n$, and

$$\int_0^u(u-n)\sqrt n\,dn=\left(\frac23-\frac25\right)u^{5/2}=\frac{4}{15}u^{5/2}. \tag{18}$$

The quadratic law thus requires an interface factor that is finite and nearly constant just above threshold. This is the classical picture of a barrier top that passes every electron with enough normal energy. An ideal abrupt step gives the power $5/2$ in the limit $u\to0$.

### Finite temperature

At temperature $T$ the sharp limit $\varepsilon<u$ becomes a Fermi function $f$ centred at $u$. For an estimate, take $D$ as constant over the energies that matter. For $u\gg kT$, integrate by parts and put $\varepsilon=u+kTx$. The weight $-df/dx$ is even and has $\langle x^2\rangle=\pi^2/3$, so

$$\int_0^\infty\varepsilon f\,d\varepsilon=\int_0^\infty\frac{\varepsilon^2}{2}\left(-\frac{df}{d\varepsilon}\right)d\varepsilon\approx\frac{u^2}{2}+\frac{\pi^2(kT)^2}{6}. \tag{19}$$

At $u=0$ the integral is $(kT)^2\int_0^\infty x\,dx/(e^x+1)=\pi^2(kT)^2/12$. The current no longer vanishes at the threshold.

### Worked example: a gold-like base on n-GaAs

Take $\Phi=0.90$ eV, $\mu=0.067$, work functions $\phi=5.0$ eV and Fermi energies 5.5 eV for tip and base, a gap $s=1.00$ nm at threshold, $I_t=1.0$ nA and $R=0.10$. For the trapezoidal vacuum barrier the WKB approximation gives

$$\ln D=-\frac{2\sqrt{2m}}{\hbar}\int_0^s\sqrt{\phi+w-eVz/s}\;dz ,$$

$$\frac1{E_0}=\frac{2\sqrt{2m}\,s}{\hbar eV}\left[\sqrt\phi-\sqrt{\phi-eV}\right]. \tag{20}$$

At threshold $E_0=0.416$ eV. Numerical quadrature of (11) gives $J=0.168$ eV², while (12) gives 0.153 eV², 9% lower. The sign follows from (20): as $w$ grows, the barrier is higher and $\ln D$ falls less steeply, so $D$ lies above the exponential fixed by its slope at $w=0$.

Then $\kappa=1/0.168=5.95$ eV⁻², and the coefficient in (13) is

$$\frac{0.10\times0.067\times5.95}{2}=0.0199\ \text{eV}^{-2},$$

or 19.9 pA/eV² at 1 nA. At $V=1.00$ V, $u=0.10$ eV and the law predicts $19.9\times0.010=0.199$ pA. The largest accepted transverse energy is $\mu u=6.7$ meV, out of a base kinetic energy of $5.5+1.0=6.5$ eV. The acceptance angle is $\arcsin\sqrt{0.0067/6.5}\approx1.8^\circ$.

The full current below comes from quadrature of $D$ over (6), with the gap readjusted at each bias to hold $I_t$ constant.

| $u$ (eV) | law (fA) | full (fA) | full/law |
|---|---|---|---|
| 0.02 | 8.0 | 7.8 | 0.98 |
| 0.05 | 49.8 | 47.4 | 0.95 |
| 0.10 | 199 | 181 | 0.91 |
| 0.20 | 797 | 664 | 0.83 |

At $u=0.10$ eV the bracket in (10) is $1-1.067\times0.10/(3\times0.416)\approx0.91$, which accounts for most of the reduction. The rest contains higher orders and the change of $J$ with bias and gap. Between $u=1$ and 2 meV the full current rises with power 1.999; with every electron above the barrier accepted, the area in (14), computed at fixed gap, rises with power 0.998.

The reduction also affects a fit. If $I_c\propto u^2(1-au)$, then $\sqrt{I_c}\propto u(1-au/2)$ bends downward, and its tangents meet the axis below the true threshold. A least-squares line through $\sqrt{I_c}$ at $u=0.05$, 0.10, 0.15 and 0.20 eV returns a barrier 5.8 meV too low.

### The model beside a real contact

The barrier and mass are rough typical values for gold on n-GaAs; $R$ is a round choice, not a prediction. Real gold films scatter electrons, and their bands are not those of free electrons. Complete randomization would, by the estimate (15), multiply the coefficient by roughly $E_0/E_b=0.416/6.4\approx0.07$ at the same $R$. The other omissions, for the same example at $u=0.10$ eV, are as follows.

- **Interface reflection.** With $E_m=6.4$ eV, (17) gives $P=0.88$ at $n=0.10$ eV. The local power $p=d\ln I_c/d\ln u$ from (16) is 2.28. The tangent to $\sqrt{I_c}$ meets the axis at $u(1-2/p)$, a shift of $+12$ meV.
- **Tunnelling through the Schottky barrier.** Doping of $10^{16}$ cm⁻³, a band bending of 0.8 eV and a relative permittivity of 12.9 give an interface field of 0.047 MV/cm in the depletion approximation. Solving the step followed by a linear potential with Airy functions, and extending (16) to $n<0$, gives $p=1.87$ and a shift of $-7$ meV. For this sharp-topped barrier, tunnelling below the band edge outweighs the reflection effect on the power.
- **Image force in the semiconductor.** It lowers the barrier top by 23 meV at this field. $\Phi$ should be read as the lowered barrier. The Airy calculation leaves out the rounding of the top, which thickens the barrier just below its maximum and weakens the tunnelling. Solving the wave equation with the classical image potential, cut off at the metal band bottom, gives $p\approx2.1$ for constant $D$, with $u$ counted from the lowered top. Whether the net power lies above or below two therefore depends on the shape of the top.
- **Temperature.** With $D$ taken as constant, the current at fixed $u$ is multiplied by about 1.01 at 77 K and 1.2 at 300 K. At the threshold itself, 300 K ($kT=25.9$ meV) leaves $19.9\times(\pi^2/6)\times0.0259^2\approx0.02$ pA. Electrons thermally excited in the tip also tunnel more easily, which raises both 300 K figures somewhat.
- **Image force in the vacuum gap.** With the potential of an electron between two conducting planes included in the WKB integral, $\kappa$ becomes 7.9 eV⁻², 33% above the value used. How much of this rise survives beyond the WKB approximation depends on how the divergence at the surfaces is cut off. Solving the wave equation with the potential cut off at the metal band bottoms gives 6.05 eV⁻², only 2% above the 5.9 eV⁻² found in the same way without the image force. With the cutoff 2 eV below each Fermi level, or with the image planes 0.05 nm inside the metals, it gives about 7.1 eV⁻².
- **Band shape.** With $\varepsilon(1+\alpha\varepsilon)=\hbar^2k^2/2m^*$ and $\alpha=(1-\mu)^2/E_g=0.61$ eV⁻¹ for a band gap $E_g=1.42$ eV, (7) is multiplied by $1+2\alpha u/3=1.04$. The L valleys, roughly 0.29 eV higher, lie outside the bias range used.

The amplitude is therefore much less certain than the exponent. With $D$ held constant, the two interface models put the local power between about 1.9 and 2.3 at this bias, and move the apparent threshold by about 10 meV either way. The decay of $D$ lowers both powers by a little under 0.1. In this example, a barrier height taken from a purely quadratic fit at low temperature therefore carries a model uncertainty of the order of 10 meV, even when the data are free of noise. At 300 K thermal smearing alone makes such a fit over $u=0.05$ to 0.20 eV return a barrier more than 20 meV too low, so the temperature must then be included in the fitted function.
